**Kay-Dunn coercive field: numerical test of the thickness law**

The program tests \(E_c=\frac58(2\pi^2)^{1/3}[\sigma^2\Lambda/(\varepsilon_0\varepsilon_aP)]^{1/3}d^{-2/3}\), the field at which the critical reversed nucleus is as long as the film is thick. Here \(P\) is the polarisation, \(\sigma\) the wall energy per area, \(\varepsilon_a\) the relative permittivity across the polar axis, \(d\) the thickness and \(\Lambda\) the logarithmic shape factor, held constant. It asserts that the depolarisation energy and inner field agree with direct sums over charged rings, and that the critical nucleus agrees with a nested numerical optimisation. For the slender form with constant \(\Lambda\) it also asserts the exponent −2/3, both for the spanning criterion and for two other geometric criteria with different prefactors. For a 100 nm film with rough BaTiO\(_3\) parameters the output gives \(E_c\) of about 28 kV/cm and a barrier of about 5300 \(kT\). With the exact spheroid shape the local exponent of the spanning criterion lies between −0.638 and −0.634 at the four thicknesses computed, from 30 to 1000 nm. The output also shows that an electrode screening length of 10 pm would produce a depolarising field twice as large as \(E_c\).

## Numerical verification

```python
"""
Result under test: the Kay-Dunn coercive field of a ferroelectric film,
  E_c = (5/8) (2 pi^2)^(1/3) [sigma^2 Lam / (eps0 eps_a P)]^(1/3) d^(-2/3),
the field at which the critical reversed nucleus is as long as the film is thick.
Symbols (SI inside the program):
  P polarisation, sigma wall energy per area, d film thickness,
  eps_a, eps_c relative permittivities across and along the polar axis,
  r, l base radius and length of a half-spheroid standing on an electrode,
  Lam = ln(2 kappa l/r) - 1 with kappa = sqrt(eps_a/eps_c), held constant in the law.
Material parameters are rough typical values for BaTiO3 near room temperature.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar, root
from scipy.special import ellipkm1

eps0, eV, pi = const.epsilon_0, const.e, np.pi
P, sigma, eps_a, eps_c = 0.26, 0.010, 3000.0, 150.0
d_ref, temperature = 100e-9, 300.0
kT = const.k * temperature
kappa = np.sqrt(eps_a / eps_c)

# Coefficients of W = -a E r^2 l + b r l + c r^4 / l, with c = c_unit * Lam
a = 4 * pi * P / 3
b = pi**2 * sigma / 2
c_unit = 4 * pi * P**2 / (3 * eps0 * eps_a)

# Logarithmic factor made self-consistent once, at the reference thickness
Lam = 3.0
for _ in range(200):
    r_star = (b * d_ref**2 / (6 * c_unit * Lam)) ** (1 / 3)
    Lam = np.log(2 * kappa * d_ref / r_star) - 1


def law(d):
    """Closed-form coercive field."""
    return 0.625 * (2 * pi**2 * sigma**2 * Lam / (eps0 * eps_a * P * d**2)) ** (1 / 3)


def volume(r, l):
    return 2 * pi * r**2 * l / 3


def depol_factor(m):
    """Exact axial depolarisation factor of a prolate spheroid, aspect m > 1."""
    e = np.sqrt(1 - 1 / m**2)
    return (1 - e**2) / e**3 * (np.arctanh(e) - e)


def slender_energy(r, l, E):
    """Slender nucleus with constant logarithmic factor."""
    V = volume(r, l)
    depol = 2 * P**2 * V * Lam * (r / l) ** 2 / (eps0 * eps_a)
    return -2 * P * E * V + sigma * pi**2 * r * l / 2 + depol


def full_energy(r, l, E):
    """Exact side area and exact depolarisation factor."""
    V, m = volume(r, l), l / r
    e = np.sqrt(1 - 1 / m**2)
    area = pi * r**2 * (1 + m / e * np.arcsin(e))
    depol = 2 * P**2 * V * depol_factor(kappa * m) / (eps0 * eps_c)
    return -2 * P * E * V + sigma * area + depol


# ---- Depolarisation energy and inner field from explicit surface charges ----
def ring_energy(r, l, shift, n):
    """Half the charge-potential sum of the upper half-spheroid in the potential
    of a complete spheroid displaced by shift; charged rings, jump 2P."""
    h = pi / (2 * n)
    t_src = (np.arange(2 * n) + 0.5) * h
    t_fld = np.arange(1, n) * h
    q_src = 2 * P * 2 * pi * r**2 * np.sin(t_src) * np.cos(t_src) * h
    q_fld = 2 * P * 2 * pi * r**2 * np.sin(t_fld) * np.cos(t_fld) * h
    rho_s, rho_f = r * np.sin(t_src)[None, :], r * np.sin(t_fld)[:, None]
    dz2 = (l * np.cos(t_fld)[:, None] - l * np.cos(t_src)[None, :] - shift) ** 2 / eps_c
    far = (rho_f + rho_s) ** 2 / eps_a + dz2
    near = (rho_f - rho_s) ** 2 / eps_a + dz2
    kernel = 2 / pi * ellipkm1(near / far) / np.sqrt(far)
    return 0.5 * q_fld @ kernel @ q_src / (4 * pi * eps0 * eps_a * np.sqrt(eps_c))


def axial_field(r, l, z0, n=200000):
    """Magnitude of the inner field on the axis, summed over charged rings."""
    h = pi / n
    t = (np.arange(n) + 0.5) * h
    q = 2 * P * 2 * pi * r**2 * np.sin(t) * np.cos(t) * h
    dz = z0 - l * np.cos(t)
    dist3 = ((r * np.sin(t)) ** 2 / eps_a + dz**2 / eps_c) ** 1.5
    return -np.sum(q * dz / eps_c / dist3) / (4 * pi * eps0 * eps_a * np.sqrt(eps_c))


N_exact = depol_factor(kappa * d_ref / r_star)
N_slender = Lam / (kappa * d_ref / r_star) ** 2
U_formula = 2 * P**2 * N_exact * volume(r_star, d_ref) / (eps0 * eps_c)
U_rings = ring_energy(r_star, d_ref, 0.0, 1200)
# staggered rings leave an error of first order in the spacing at the log singularity
assert abs(U_rings / U_formula - 1) < 5e-3
assert abs(N_slender / N_exact - 1) < 1e-2
field_in = 2 * P * N_exact / (eps0 * eps_c)
for z0 in (0.0, 0.5 * d_ref):
    assert abs(axial_field(r_star, d_ref, z0) / field_in - 1) < 1e-4


# ---- Critical nucleus: length relaxed, then highest point along the width ----
def critical_nucleus(E):
    r_limit = 3 * pi * sigma / (8 * P * E)

    def relaxed(log_r):
        res = minimize_scalar(
            lambda log_l: slender_energy(np.exp(log_r), np.exp(log_l), E) / eV,
            bounds=(np.log(1e-10), np.log(1e-4)), method="bounded",
            options={"xatol": 1e-10, "maxiter": 500})
        return res.fun, np.exp(res.x)

    top = minimize_scalar(lambda x: -relaxed(x)[0],
                          bounds=(np.log(0.2 * r_limit), np.log(0.995 * r_limit)),
                          method="bounded", options={"xatol": 1e-9, "maxiter": 500})
    barrier, length = relaxed(top.x)
    return np.exp(top.x), length, barrier * eV


E_c = law(d_ref)
W_star = b * r_star * d_ref / 3
r_num, l_num, W_num = critical_nucleus(E_c)
assert abs(r_num / r_star - 1) < 1e-4
assert abs(l_num / d_ref - 1) < 1e-3
assert abs(W_num / W_star - 1) < 1e-5
r2, l2, W2 = critical_nucleus(2 * E_c)
assert abs(np.log2(l2 / l_num) + 1.5) < 2e-3
assert abs(np.log2(W2 / W_num) + 2.5) < 1e-4


# ---- Spanning condition from finite-difference gradients ----
def spanning_field(energy, d):
    r0, E0 = r_star * (d / d_ref) ** (2 / 3), law(d)
    h, scale = 1e-4, sigma * r0 * d

    def gradient(u):
        r, E = r0 * np.exp(u[0]), E0 * np.exp(u[1])
        up, dn = np.exp(h), np.exp(-h)
        g_r = (energy(r * up, d, E) - energy(r * dn, d, E)) / (2 * h)
        g_l = (energy(r, d * up, E) - energy(r, d * dn, E)) / (2 * h)
        return [g_r / scale, g_l / scale]

    sol = root(gradient, [0.05, -0.05], tol=1e-11)
    assert np.max(np.abs(gradient(sol.x))) < 1e-8
    return E0 * np.exp(sol.x[1])


thicknesses = np.array([30e-9, 100e-9, 300e-9, 1000e-9])
E_slender = np.array([spanning_field(slender_energy, d) for d in thicknesses])
E_full = np.array([spanning_field(full_energy, d) for d in thicknesses])
assert np.allclose(E_slender, law(thicknesses), rtol=1e-5)
slope_slender = np.polyfit(np.log(thicknesses), np.log(E_slender), 1)[0]
assert abs(slope_slender + 2 / 3) < 1e-5
slope_full = np.array([
    np.log(spanning_field(full_energy, 1.02 * d) / spanning_field(full_energy, d / 1.02))
    / (2 * np.log(1.02)) for d in thicknesses])
slope_estimate = -2 / 3 + 1 / (9 * Lam)
assert np.all(slope_full > -2 / 3)
assert abs(slope_full[1] - slope_estimate) < 0.015
assert abs(E_full[1] / E_c - 1) < 0.05


# ---- Other geometric criteria, slender form with constant Lam: same exponent, other prefactor ----
def neutral_field(d):
    """Lowest field at which some nucleus of length d has zero energy."""
    res = minimize_scalar(
        lambda x: slender_energy(np.exp(x), d, 0.0) / (2 * P * volume(np.exp(x), d)) / E_c,
        bounds=(np.log(1e-10), np.log(1e-5)), method="bounded", options={"xatol": 1e-10})
    return res.fun * E_c


def touching_field(d):
    """Length-relaxed needle reaches d with the critical radius of a pillar."""
    def slope(E):
        r, h = sigma / (2 * P * E), 1e-4
        return (slender_energy(r, d * (1 + h), E) - slender_energy(r, d * (1 - h), E)) / eV
    return brentq(slope, 0.05 * law(d), law(d), rtol=1e-12)


r_pillar = sigma / (2 * P * E_c)
pillar = minimize_scalar(
    lambda x: -(2 * pi * x * sigma - 2 * P * E_c * pi * x**2 * 1e-9) * 1e3,
    bounds=(0.1, 100), method="bounded")
assert abs(pillar.x * 1e-9 / r_pillar - 1) < 1e-4
ratio_neutral = neutral_field(d_ref) / E_c
ratio_touch = touching_field(d_ref) / E_c
q = 4 / (3 * pi)
assert abs(ratio_neutral - 1.8 / 3 ** (1 / 3)) < 1e-6
assert abs(ratio_touch - 1.2 * q / (6 * (1 - q)) ** (1 / 3)) < 1e-5
for criterion in (neutral_field, touching_field):
    assert abs(np.log(criterion(8 * d_ref) / criterion(d_ref)) / np.log(8) + 2 / 3) < 1e-6

# ---- Thermal criterion: barrier of 40 kT, no thickness enters ----
E_thermal = E_c * (W_star / (40 * kT)) ** 0.4
r_th, l_th, W_th = critical_nucleus(E_thermal)
assert abs(W_th / (40 * kT) - 1) < 1e-4


# ---- Sizes of neglected effects ----
def far_electrode_share(fill):
    """Change of depolarisation energy by the far electrode, for l = fill * d."""
    l = fill * d_ref
    own = ring_energy(r_star, l, 0.0, 600)
    images = sum(ring_energy(r_star, l, s * 2 * k * d_ref, 250)
                 for k in range(1, 21) for s in (-1, 1))
    return images / own


share_touch, share_80 = far_electrode_share(1.0), far_electrode_share(0.8)
assert share_touch < share_80 < 0

# Electrode screening: unknown film field F and charge Q per area, short circuit
screen = 10e-12
F, Q = np.linalg.solve([[d_ref, 2 * screen / eps0], [-eps0 * eps_c, 1.0]], [0.0, P])
assert abs(-F / (2 * screen * P / (eps0 * (d_ref + 2 * screen * eps_c))) - 1) < 1e-10
screen_equal = E_c * eps0 * d_ref / (2 * (P - eps0 * eps_c * E_c))

# In-plane polarisation just outside the needle at half height, from the charge jump
normal = np.array([np.sqrt(0.75) / r_star, 0.5 / d_ref])
normal /= np.linalg.norm(normal)
jump = 2 * P * normal[1] / (eps0 * (eps_a * normal[0] ** 2 + eps_c * normal[1] ** 2))
P_side = eps0 * (eps_a - 1) * jump * normal[0]

wall_width, breakdown = 1e-9, 1e8
kVcm = 1e5
print(f"Polarisation P = {P * 100:.1f} uC/cm2 (rough)")
print(f"Wall energy sigma = {sigma * 1e3:.1f} mJ/m2 (rough)")
print(f"Permittivities eps_a = {eps_a:.0f}, eps_c = {eps_c:.0f} (rough)")
print(f"Temperature = {temperature:.0f} K, kT = {kT / eV:.5f} eV")
print(f"Reference thickness = {d_ref * 1e9:.0f} nm")
print(f"Axis stretch kappa = {kappa:.3f}")
print(f"Logarithmic factor Lam = {Lam:.3f}")
print(f"Coefficient a = {a:.4f} C/m2")
print(f"Coefficient b = {b:.5f} J/m2")
print(f"Coefficient c = {c_unit * Lam:.4e} J/m3")
print(f"Prefactor (5/8)(2 pi^2)^(1/3) = {0.625 * (2 * pi**2) ** (1 / 3):.4f}")
print(f"Coercive field E_c = {E_c / kVcm:.2f} kV/cm = {E_c / 1e8:.4f} MV/cm")
print(f"Critical radius r* = {r_star * 1e9:.2f} nm")
print(f"Aspect l*/r* = {d_ref / r_star:.2f}, stretched = {kappa * d_ref / r_star:.2f}")
print(f"Numerical critical nucleus: r = {r_num * 1e9:.2f} nm, l = {l_num * 1e9:.2f} nm")
print(f"Barrier W* = {W_star / eV:.1f} eV = {W_star / kT:.0f} kT")
print(f"Depolarisation energy, rings = {U_rings / eV:.2f} eV")
print(f"Depolarisation energy, exact factor = {U_formula / eV:.2f} eV")
print(f"Slender / exact depolarisation factor = {N_slender / N_exact:.5f}")
print(f"Inner depolarisation field = {field_in / kVcm:.2f} kV/cm")
for d, e1, e2, s in zip(thicknesses, E_slender, E_full, slope_full):
    print(f"d = {d * 1e9:.0f} nm: law {e1 / kVcm:.2f} kV/cm, "
          f"full shape {e2 / kVcm:.2f} kV/cm, local exponent {s:.4f}")
print(f"Fitted exponent, constant Lam = {slope_slender:.5f}")
print(f"Estimate -2/3 + 1/(9 Lam) = {slope_estimate:.4f}")
print(f"Zero-energy criterion / E_c = {ratio_neutral:.4f}")
print(f"Touching-needle criterion / E_c = {ratio_touch:.4f}")
print(f"Critical pillar radius at E_c = {r_pillar * 1e9:.2f} nm")
print(f"Field for a 40 kT barrier = {E_thermal / kVcm:.1f} kV/cm")
print(f"Nucleus there: r = {r_th * 1e9:.2f} nm, l = {l_th * 1e9:.2f} nm")
print(f"Far electrode, depolarisation energy change at l = d: {100 * share_touch:.1f} %")
print(f"Far electrode, the same at l = 0.8 d: {100 * share_80:.1f} %")
print(f"Screening length assumed per electrode = {screen * 1e12:.0f} pm (rough)")
print(f"Film field from that screening = {-F / kVcm:.1f} kV/cm")
print(f"Screening length at which this field equals E_c = {screen_equal * 1e12:.2f} pm")
print(f"In-plane polarisation beside needle at half height / P = {P_side / P:.3f}")
print(f"Wall width (rough {wall_width * 1e9:.0f} nm) / r* = {wall_width / r_star:.3f}")
print(f"E_c / breakdown field (rough {breakdown / 1e8:.0f} MV/cm) = {E_c / breakdown:.4f}")
print("all tests passed")
```

It prints:

```
Polarisation P = 26.0 uC/cm2 (rough)
Wall energy sigma = 10.0 mJ/m2 (rough)
Permittivities eps_a = 3000, eps_c = 150 (rough)
Temperature = 300 K, kT = 0.02585 eV
Reference thickness = 100 nm
Axis stretch kappa = 4.472
Logarithmic factor Lam = 3.200
Coefficient a = 1.0891 C/m2
Coefficient b = 0.04935 J/m2
Coefficient c = 3.4116e+07 J/m3
Prefactor (5/8)(2 pi^2)^(1/3) = 1.6891
Coercive field E_c = 28.16 kV/cm = 0.0282 MV/cm
Critical radius r* = 13.41 nm
Aspect l*/r* = 7.46, stretched = 33.35
Numerical critical nucleus: r = 13.41 nm, l = 100.00 nm
Barrier W* = 137.7 eV = 5325 kT
Depolarisation energy, rings = 68.83 eV
Depolarisation energy, exact factor = 68.93 eV
Slender / exact depolarisation factor = 0.99858
Inner depolarisation field = 11.28 kV/cm
d = 30 nm: law 62.84 kV/cm, full shape 59.70 kV/cm, local exponent -0.6378
d = 100 nm: law 28.16 kV/cm, full shape 27.79 kV/cm, local exponent -0.6338
d = 300 nm: law 13.54 kV/cm, full shape 13.85 kV/cm, local exponent -0.6343
d = 1000 nm: law 6.07 kV/cm, full shape 6.45 kV/cm, local exponent -0.6364
Fitted exponent, constant Lam = -0.66667
Estimate -2/3 + 1/(9 Lam) = -0.6319
Zero-energy criterion / E_c = 1.2481
Touching-needle criterion / E_c = 0.3369
Critical pillar radius at E_c = 6.83 nm
Field for a 40 kT barrier = 199.2 kV/cm
Nucleus there: r = 1.90 nm, l = 5.31 nm
Far electrode, depolarisation energy change at l = d: -20.2 %
Far electrode, the same at l = 0.8 d: -5.4 %
Screening length assumed per electrode = 10 pm (rough)
Film field from that screening = 57.0 kV/cm
Screening length at which this field equals E_c = 4.86 pm
In-plane polarisation beside needle at half height / P = 0.155
Wall width (rough 1 nm) / r* = 0.075
E_c / breakdown field (rough 1 MV/cm) = 0.0282
all tests passed
```
